# Hall Density and True Hole Density in Aluminium-Doped 4H-SiC

## A hexagon that miscounts its holes

Consider holes whose lines of constant energy, in the plane normal to a magnetic field, are regular hexagons. Let every hole have the same relaxation time \(\tau\). Atomic units are used in the algebra, and the force on a hole is \(\mathbf F+\mathbf v\times\mathbf B\), with \(\mathbf B\) along \(z\).

Take the in-plane mass as one and the in-plane energy as \(\varepsilon=h^2/2\), where \(h\) is the distance from the centre to the side of the hexagon through \(\mathbf k\). The velocity \(\mathbf v=\nabla_k\varepsilon\) is then perpendicular to that side, has magnitude \(h\), and is constant along it. Three quantities are needed for one hexagon.

**Density.** The hexagon has perimeter \(4\sqrt3\,h\) and area \(S=2\sqrt3\,h^2\). Integrating the occupation \(f_0\) by parts, \(\int f_0\,dS=\int(-f_0')S\,d\varepsilon\), so each contour contributes \(S\) to the density.

**Conductivity.** States in an energy interval \(d\varepsilon\) have weight \(d\varepsilon\,ds/|\mathbf v|\), where \(s\) is length along the contour. Averaged over the two in-plane directions, the contribution is

\[
\oint\frac{ds}{|\mathbf v|}\,\frac{\tau v^2}{2}=\frac{\tau h}{2}\,4\sqrt3\,h=\tau S .
\]

**Hall conductivity.** The field drives a hole clockwise around the contour at speed \(|\dot{\mathbf k}|=B|\mathbf v|\), hence \(ds/|\mathbf v|=B\,dt\). In a weak field a hole seldom passes a corner within \(\tau\). One that passed a corner a time \(t\) ago has the mean free path

\[
\boldsymbol\Lambda=\tau\mathbf v_{\rm new}+\tau e^{-t/\tau}(\mathbf v_{\rm old}-\mathbf v_{\rm new}).
\]

Integrating the second term over \(B\,dt\) gives \(B\tau^2(\mathbf v_{\rm old}-\mathbf v_{\rm new})\) per corner. The Hall conductivity is the sum of \(v_x\Lambda_y\). Sixfold symmetry removes \(\sum v_x^{\rm new}v_y^{\rm new}\), and leaves half the antisymmetric part of the other product:

\[
\frac{B\tau^2}{2}\sum_{\rm corners}h^2\sin60^\circ
=\frac{3\sqrt3}{2}B\tau^2h^2=\frac34B\tau^2S .
\]

All three contributions are proportional to \(h^2\), so their ratios survive the sum over energy. With \(p\) the true density, \(\sigma_{xx}=p\tau\) and \(\sigma_{xy}=\tfrac34pB\tau^2\). The weak-field Hall coefficient is

\[
R_H=\frac{\sigma_{xy}}{B\sigma_{xx}^2}=\frac{3}{4p}.
\]

Reading \(1/R_H\) as the density gives \(4p/3\), one third too many holes. The holes have not multiplied. The corners have made the transverse response weaker than that of a circular contour with the same density and mobility.

## What the measurement determines

When symmetry about \(\mathbf B\) makes \(\sigma_{yy}=\sigma_{xx}\), as it does for the sixfold and axial bands treated here, setting the transverse current to zero gives \(F_y=(\sigma_{xy}/\sigma_{xx})F_x\), because \(\sigma_{yx}=-\sigma_{xy}\). Substitution in \(j_x=\sigma_{xx}F_x+\sigma_{xy}F_y\) yields

\[
R_H=\frac{F_y}{j_xB}=\frac{\sigma_{xy}}{B(\sigma_{xx}^2+\sigma_{xy}^2)} .
\]

Define the Hall factor by \(r=pR_H\) in atomic units, or \(r=epR_H\) in ordinary units. The Hall density is then

\[
p_H=\frac1{eR_H}=\frac pr .
\]

Thus \(0<r<1\) means \(p_H>p\), while \(r>1\) means \(p_H<p\). The resistivity gives the product \(p\mu\), where \(\mu\) is the drift mobility. Dividing that product by \(p_H\) gives the Hall mobility \(\mu_H=r\mu\). An overestimated density is therefore paired with an underestimated mobility, and the resistivity cannot reveal the error.

To calculate \(r\), write the steady distribution as \(f_0+(-f_0')\mathbf F\cdot\boldsymbol\Lambda\). The linear Boltzmann equation becomes

\[
\boldsymbol\Lambda+\tau D\boldsymbol\Lambda=\tau\mathbf v,
\qquad D=B(v_y\partial_{k_x}-v_x\partial_{k_y}).
\]

The operator \(D\) moves a state along a line of constant energy. If \(\tau\) depends on energy only, \(D\tau=0\), and to first order \(\boldsymbol\Lambda=\tau\mathbf v-\tau^2D\mathbf v\). Let \(\langle\!\langle A\rangle\!\rangle=\int 2\,d^3k\,(2\pi)^{-3}(-f_0')A\), and let \(M_{ij}=\partial^2E/\partial k_i\partial k_j\). Using \(\sigma_{ij}=\langle\!\langle v_i\Lambda_j\rangle\!\rangle\) and averaging \(\sigma_{xy}\) with \(-\sigma_{yx}\),

\[
\sigma_{xx}=\tfrac12\langle\!\langle\tau(v_x^2+v_y^2)\rangle\!\rangle,
\]
\[
\sigma_{xy}=\tfrac B2\langle\!\langle\tau^2(v_x^2M_{yy}+v_y^2M_{xx}-2v_xv_yM_{xy})\rangle\!\rangle .
\]

## When the factor cannot fall below one

Suppose that the band is axially symmetric about \(\mathbf B\): \(E=E(k,k_z)\), with \(k\) the in-plane wave number. Let \(v=\partial E/\partial k\ge0\), and define \(u=\tau v/k\). The band may be nonparabolic.

At fixed \(k_z\), integrate the density by parts. The boundary term vanishes, so

\[
\int f_0\,2\pi k\,dk=\int(-f_0')\frac{kv}{2}\,2\pi k\,dk,
\qquad p=\langle\!\langle kv/2\rangle\!\rangle .
\]

The conductivity is \(\langle\!\langle\tau v^2/2\rangle\!\rangle=\langle\!\langle(kv/2)u\rangle\!\rangle\). In the Hall term, the combination of second derivatives is \(v^2\) times the curvature of \(E\) across the velocity. For an axial band that curvature is \(v/k\), so

\[
\sigma_{xy}=\tfrac B2\langle\!\langle\tau^2v^3/k\rangle\!\rangle
=B\langle\!\langle(kv/2)u^2\rangle\!\rangle .
\]

Denote by \(\langle\cdot\rangle_w\) the average with normalized positive weight \((-f_0')kv/2\). Then

\[
r=\frac{\langle u^2\rangle_w}{\langle u\rangle_w^2}\ge1,
\]

because the variance of \(u\) is not negative. Several such bands may be included in the same average, so adding them does not alter the bound.

Nonparabolicity alone therefore cannot produce \(r<1\) under these assumptions. For example, the isotropic band \(E(1+aE)=k_{\rm tot}^2/2\), in scaled units with \(a=0.3/k_BT\), gives \(r=1.14\) for constant \(\tau\) by numerical integration over \(\mathbf k\). A value below one requires some condition of the proof to fail. Here the failure is in-plane warping. An angle-dependent \(\tau\) or a region with inward velocity would also put a band outside the proof, but leaving the proof does not by itself make \(r\) less than one.

## A smooth sixfold band

For a layer of 4H-SiC with current in the basal plane and \(\mathbf B\) along the c axis, a simple warped model is

\[
E=\frac{k^2g(\phi)}{2m}+\frac{k_z^2}{2m_z},
\qquad g=1+w\cos6\phi .
\]

At fixed in-plane energy \(\varepsilon\), \(k^2=2m\varepsilon/g\). The radial and tangential velocities are

\[
v_r=\frac{kg}{m}=\sqrt{\frac{2\varepsilon g}{m}},\qquad
v_\phi=\frac{kg'}{2m}=\frac{dv_r}{d\phi}.
\]

Angular brackets without a subscript now mean an average over \(\phi\). The contour area is

\[
S=\oint\frac{k^2}{2}d\phi=2\pi m\varepsilon\langle1/g\rangle .
\]

The state weight is \(ds/|\mathbf v|=k\,d\phi/v_r=m\,d\phi/g\). The conductivity integral without \(\tau\) is therefore

\[
C=\frac12\oint\frac{m\,d\phi}{g}(v_r^2+v_\phi^2)
=2\pi\varepsilon\left[1+\frac14\left\langle\left(\frac{g'}g\right)^2\right\rangle\right].
\]

For the Hall term, \(D=-B|\mathbf v|\,d/ds\) when \(s\) runs anticlockwise. The contour contribution becomes \(B\tau^2\oint v_xdv_y\), which is \(B\tau^2\) times the signed area \(A_v\) traced by the velocity. Since \(v_\phi=v_r'\), the change of the velocity vector is \(d\mathbf v=(v_r+v_r'')\hat{\boldsymbol\phi}\,d\phi\). Hence, after integration by parts,

\[
A_v=\frac12\oint(v_r^2+v_rv_r'')d\phi
=\frac{2\pi\varepsilon}{m}\left[\langle g\rangle-\frac14\left\langle\frac{g'^2}{g}\right\rangle\right].
\]

To evaluate the averages, put \(\theta=6\phi\) and \(s_w=\sqrt{1-w^2}\). The substitution \(t=\tan(\theta/2)\) gives

\[
\langle1/g\rangle=\frac1\pi\int_{-\infty}^{\infty}\frac{dt}{1+w+(1-w)t^2}=\frac1{s_w}.
\]

Next, \(w^2\sin^2\theta=w^2-(g-1)^2=-s_w^2+2g-g^2\). Dividing by \(g\) and averaging gives \(\langle w^2\sin^2\theta/g\rangle=1-s_w\). Finally, \(d(1/g)/d\theta=w\sin\theta/g^2\), so integration by parts gives

\[
\left\langle\frac{w^2\sin^2\theta}{g^2}\right\rangle
=-\left\langle\frac{w\cos\theta}{g}\right\rangle
=\frac1{s_w}-1 .
\]

Since \(g'^2/4=9w^2\sin^2\theta\), the shape factor is

\[
r_{\rm shape}=\frac{SA_v}{C^2}
=\frac{s_w^{-1}[1-9(1-s_w)]}{[1+9(s_w^{-1}-1)]^2}
=\frac{s_w(9s_w-8)}{(9-8s_w)^2}.
\]

For small \(w\), \(s_w\simeq1-w^2/2\), and \(r_{\rm shape}\simeq1-13w^2\). The reduction begins before the contour becomes concave. The velocity turns backwards where \(v_r+v_r''<0\), which is equivalent to

\[
1-16w\cos\theta-8w^2\cos^2\theta-9w^2<0 .
\]

The left side is smallest at \(\cos\theta=1\), where it equals \((1-17w)(1+w)\). Concavity therefore starts at \(w=1/17\simeq0.059\). At \(w=0.05\) the contour is still convex, yet \(r_{\rm shape}=0.968\).

Energy-dependent scattering supplies a second factor. Each contour quantity is proportional to \(\varepsilon=E-k_z^2/2m_z\). Integrating this over the allowed \(k_z\) gives a weight proportional to \(E^{3/2}\). Thus \(r=r_{\rm shape}r_{\rm scatt}\), with \(r_{\rm scatt}=\langle\tau^2\rangle_E/\langle\tau\rangle_E^2\) and, for nondegenerate holes, weight \(E^{3/2}e^{-E/k_BT}\). Acoustic-phonon scattering with \(\tau\propto E^{-1/2}\) gives

\[
r_{\rm scatt}=\frac{\Gamma(3/2)\Gamma(5/2)}{\Gamma(2)^2}=\frac{3\pi}{8}\simeq1.178 .
\]

This factor opposes the warping. Solving \(r=1\) gives \(w=0.112\); weaker warping leaves the Hall density below the true density.

## An aluminium-doped layer

Choose \(w=0.18\), for which the largest contour radius is 1.20 times the smallest. This is about three times the threshold \(1/17\), so the contour is clearly concave in places. Then \(r_{\rm shape}=0.656\) and

\[
r=0.656\times1.178=0.773 .
\]

The warping is a model parameter, not a calculated property of SiC. The other inputs are rough values for an epitaxial layer: \(N_A=10^{18}\ \mathrm{cm^{-3}}\), compensating donors \(N_D=10^{16}\ \mathrm{cm^{-3}}\), ionisation energy \(E_A=0.20\) eV, masses \(m=0.6\) and \(m_z=1.6\) electron masses, and \(\mu=80\) cm²/Vs at 300 K.

The acceptor degeneracy is set to the customary value 4, which counts two close valence bands, although \(N_v\) below counts only one. This makes \(p\) a rough estimate (a degeneracy of 2 with the same \(N_v\) would raise it by 45%) but does not affect \(r\). Charge neutrality then reads

\[
\frac{p(p+N_D)}{N_A-N_D-p}=\frac{N_v}{4}e^{-E_A/k_BT}.
\]

Here \(N_v=2(m_dk_BT/2\pi\hbar^2)^{3/2}/s_w\), with \(m_d=(m^2m_z)^{1/3}\), is \(1.94\times10^{19}\ \mathrm{cm^{-3}}\). The positive root is \(p=4.01\times10^{16}\ \mathrm{cm^{-3}}\).

For thickness \(d=5\) µm, current \(I=0.1\) mA and \(B=0.5\) T, the Hall voltage is \(V_H=IBr/(epd)=1.20\) mV. Setting the factor to one turns this voltage into

\[
p_H=\frac{IB}{edV_H}=\frac{4.01\times10^{16}}{0.773}
=5.18\times10^{16}\ \mathrm{cm^{-3}},
\]

an overestimate of 29% relative to \(p\). The resistivity is 1.95 Ω cm with either pair of values, while the Hall mobility is 62 cm²/Vs instead of 80. With the same \(p\) but no warping, \(r=1.178\) and the Hall density would be \(3.40\times10^{16}\ \mathrm{cm^{-3}}\), 15% too low.

The error also enters a doping analysis. Substitute \(p=rp_H\) in the neutrality equation and divide by \(r\):

\[
\frac{p_H(p_H+N_D/r)}{N_A/r-N_D/r-p_H}
=\frac{N_v}{4r}e^{-E_A/k_BT}.
\]

If \(r\) is constant and the prefactor is free, the Hall curve returns the correct \(E_A\), but both impurity densities are divided by \(r\). If \(N_v\) is held at its known value, the best fit shifts \(E_A\) as well. To see the size of the change, take 17 model Hall densities \(p/r\) from 250 to 650 K, with \(r=0.773\) at every temperature. A least-squares fit to their logarithms that assumes a Hall factor of one and keeps the known \(N_v\) gives \(N_A=1.43\times10^{18}\ \mathrm{cm^{-3}}\), \(N_D=1.6\times10^{16}\ \mathrm{cm^{-3}}\) and \(E_A=0.194\) eV. The largest deviation of the fit is about 0.5%. A good fit is thus no evidence that the Hall factor is one.

## Conditions, and the real material

One modelling question is the warping near the band edge. A smooth, nondegenerate hexagonal band cannot retain angular warping of order \(k^2\) at \(k=0\). Degeneracy does not restore it: for p-like valence bands such as those of 4H-SiC, sixfold symmetry keeps the \(\mathbf k\cdot\mathbf p\) Hamiltonian axially symmetric through order \(k^2\), and the first angular term of a degenerate \(p_x,p_y\) pair is of order \(k^4\). A constant \(w\) can therefore only stand in for warping at energies away from the band edge. To let it vanish, replace \(w\) by \(wX^2/(1+X^2)\), where \(X=k^2/(2mE_0)\); the first angular term is then of order \(k^6\). With \(E_0=0.020\) eV and acoustic scattering, integration over \(\mathbf k\) gives \(r=0.998\), 0.880 and 0.806 at 150, 300 and 600 K. The 300 K overestimate falls from 29% to 14%. The near-unity value at 150 K is a balance between shape and scattering, not a sign that both are absent.

Two other changes were made separately, with the original constant \(w\):

- Adding an ionised-impurity rate proportional to \(E^{-3/2}\), equal to 0.3 of the acoustic rate at \(E=k_BT\), gives \(r=0.681\). The combined \(\tau\) is proportional to \(E^{3/2}/(E^2+0.3)\), with \(E\) in units of \(k_BT\). It has a flat maximum near \(k_BT\), which brings \(r_{\rm scatt}\) closer to one.
- Giving 30% of the holes to a second band with 1.5 times the mobility and the same individual factor multiplies \(r\) by \((0.7+0.3\times1.5^2)/(0.7+0.3\times1.5)^2=1.04\), so \(r=0.804\).

For real aluminium-doped 4H-SiC, Hall factors below one, very roughly 0.5 to 0.9, have been inferred near and above room temperature. The example lies in that range because \(w\) was chosen to place it there, so the agreement does not show that warping of this form is the cause in real layers. Real layers break the assumptions of one band, constant warping and purely acoustic scattering. At 300 K the cases above move \(r\) between 0.68 and 0.88, so the same reading \(p_H=5.18\times10^{16}\ \mathrm{cm^{-3}}\) would correspond to \(p\) between about 3.5 and \(4.6\times10^{16}\ \mathrm{cm^{-3}}\). This is a spread of examples, not an error bound. Inelastic optical-phonon scattering and the full valence-band structure are not included.

The Boltzmann picture itself is marginal at this mobility: \(\tau\simeq\mu m/e\simeq27\) fs, so \(\hbar/\tau\simeq24\) meV is comparable with \(k_BT=26\) meV and with \(E_0\), and collision broadening is neglected. The statistics are a milder matter. The ratio \(p/N_v\) is 0.002 at 300 K and 0.008 at 650 K, so the holes are nondegenerate. The mean acceptor spacing \(N_A^{-1/3}\) is 10 nm, against a decay length \(\hbar/\sqrt{2m_dE_A}\) of 0.48 nm, which favours band conduction over hopping at 300 K. Heavier doping or lower temperature can invalidate that assumption.

A very strong field offers a different limit. When \(\tau D\) dominates, \(D\boldsymbol\Lambda=\mathbf v\). Since \(Dk_x=Bv_y\) and \(Dk_y=-Bv_x\), closed orbits centred on \(k=0\) give \(\Lambda_y=k_x/B\) and \(\Lambda_x=-k_y/B\). Then

\[
\sigma_{xy}=\frac1B\langle\!\langle v_xk_x\rangle\!\rangle=\frac pB,
\]

by integration by parts, while the \(1/B\) part of \(\sigma_{xx}\) vanishes by symmetry. Therefore \(R_H\to1/p\) and \(r\to1\), whatever the warping. For 80 cm²/Vs, however, \(\mu B=1\) requires 125 T, where the Landau spacing \(\hbar eB/m\simeq24\) meV is already close to \(k_BT\) at 300 K and the semiclassical argument is at its limit. At 0.5 T, \(\mu B=0.004\), and solving the orbit equation with constant \(\tau\) changes the shape factor by only \(2.5\times10^{-5}\). The ordinary measurement is in the weak-field regime.

To obtain \(p\) from such a measurement, use \(p=rp_H\), with \(r\) calculated or calibrated for the same field direction, temperature and doping range. An independent dopant profile can help to calibrate \(r\), but the aluminium density is not itself the hole density: electrical activation, compensation and incomplete ionisation must first be taken into account.
